# Thermal phonons in spontaneous and stimulated Raman scattering in silicon

**Question.** A warm silicon crystal scatters more spontaneous Stokes light than a cold one, because each scattering event creates an optical phonon and the rate carries the factor $n+1$, where $n$ is the thermal phonon occupation. Stimulated Raman gain rests on the same event. Why does its net value not carry the same factor, and what then sets its temperature dependence?

**Answer.**

**Counting both directions**

In a Stokes event a pump photon disappears, and a Stokes photon and a phonon appear. The coupling that allows this also allows the reverse, since the Hamiltonian is Hermitian:

$$H_{\rm int}=\hbar J\,(a_p a_S^\dagger b^\dagger+a_p^\dagger a_S b).$$

Here $a_p$, $a_S$ and $b$ remove a pump photon, a Stokes photon and a phonon. "Net" gain will mean the forward process minus this reverse process; waveguide losses come later.

Let the modes hold $N_p$, $N_S$ and $m$ quanta. Removing a quantum from a mode with $N$ quanta gives a squared matrix element $N$; adding one gives $N+1$. The forward rate is therefore proportional to $N_p(N_S+1)(m+1)$ and the reverse rate to $(N_p+1)N_Sm$, with a common constant $K$. Averaging over a phonon mode that is uncorrelated with the light replaces $m$ by $n$:

$$\frac{dN_S}{dt}=K\left[N_p(N_S+1)(n+1)-(N_p+1)N_Sn\right].$$

The first product is $N_pN_Sn+N_pN_S+N_pn+N_p$, and the second is $N_pN_Sn+N_Sn$. The term $N_pN_Sn$ occurs in both and drops out:

$$\frac{dN_S}{dt}=K\left[N_pN_S+N_p(n+1)-nN_S\right].$$

The first term is stimulated gain, without a thermal factor. The second is spontaneous Stokes emission, present without any Stokes input and multiplied by $n+1$. A thermal phonon does strengthen stimulated emission, but it strengthens the absorption of Stokes photons by the same amount.

The last term is a residue: a Stokes photon absorbs a phonon and is scattered spontaneously into the pump mode. The coefficient of $N_S$ is thus $N_p-n$, and the cancellation is good when $N_p\gg n$. An evolution of three quantised modes with $N_p=12$ shows the residue: the coefficient is 11.910 for $n=0.09$ and 10.000 for $n=2$. A laser pump has far more photons per mode.

**Why the difference is fixed**

For a harmonic phonon of effective mass $\mu$ and angular frequency $\Omega$, the displacement is $u=\sqrt{\hbar/2\mu\Omega}\,(b+b^\dagger)$. From level $m$, the squared matrix elements are $(m+1)\hbar/2\mu\Omega$ upward and $m\hbar/2\mu\Omega$ downward. With level populations $p_m$,

$$\sum_m p_m\left[(m+1)-m\right]\frac{\hbar}{2\mu\Omega}=\frac{\hbar}{2\mu\Omega}.$$

The populations need not be thermal. Spontaneous Stokes light measures the upward strength, which is a fluctuation; gain measures the difference, which is a response to a force. The difference comes from $[b,b^\dagger]=1$, and heating does not change a commutator.

In an anharmonic well the level spacings and matrix elements vary with $m$, so the difference may depend on temperature. What survives is a frequency-weighted sum. For $H=p^2/2\mu+V(u)$, expanding the double commutator gives

$$\langle m|[u,[H,u]]|m\rangle=2\sum_k(E_k-E_m)|u_{km}|^2.$$

Since $[H,u]=-i\hbar p/\mu$ and $[u,p]=i\hbar$, the left side is $\hbar^2/\mu$. Hence

$$\sum_k\frac{E_k-E_m}{\hbar}|u_{km}|^2=\frac{\hbar}{2\mu}$$

for every level, and so for every temperature. In units $\hbar=\mu=\Omega=1$, the harmonic difference is 0.5. Adding $0.1u^4$ to the potential changes it to 0.408 at $k_BT=0.4$ and 0.363 at $k_BT=1.5$, while the weighted sum stays at 0.5. This well is far more anharmonic than the weakly shifted phonon treated below; it shows how temperature can enter through frequency even though the commutator is fixed.

**From a driven phonon to the gain formula**

Let $u$ now be the relative displacement of silicon's two sublattices, $\rho$ the reduced mass density, and $\chi'=d\chi/du$ the change of SI susceptibility per unit displacement. The interaction energy density $-\tfrac12\varepsilon_0\chi'uE^2$ gives a force density $\tfrac12\varepsilon_0\chi'E^2$, so

$$\rho(\ddot u+\Gamma\dot u+\Omega^2u)=\tfrac12\varepsilon_0\chi'E^2,\qquad P=\varepsilon_0\chi'uE.$$

$\Gamma$ is the full width at half maximum in angular frequency. The equation is linear in $u$: thermal motion adds to the driven motion without changing the latter.

Write $E=\mathrm{Re}(E_pe^{-i\omega_pt}+E_Se^{-i\omega_St})$ and $\omega=\omega_p-\omega_S$. The part of $E^2$ at the beat frequency is $\mathrm{Re}(E_pE_S^*e^{-i\omega t})$. With $u=\mathrm{Re}(Ue^{-i\omega t})$,

$$U=\frac{\varepsilon_0\chi'E_pE_S^*}{2\rho(\Omega^2-\omega^2-i\omega\Gamma)}.$$

At $\omega=\Omega$ the denominator is $-2i\rho\Omega\Gamma$, so $U=i\varepsilon_0\chi'E_pE_S^*/(2\rho\Omega\Gamma)$. The product $uE$ contains a Stokes component $\tfrac12U^*E_p$, hence

$$P_S=\tfrac12\varepsilon_0\chi'U^*E_p=-i\,\frac{\varepsilon_0^2\chi'^2|E_p|^2}{4\rho\Omega\Gamma}E_S.$$

For fields varying as $e^{-i\omega t}$, a negative imaginary susceptibility means amplification. The intensity grows at the rate $\omega_S/(n_Sc)$ times the magnitude of that susceptibility, $|P_S/\varepsilon_0E_S|$. With $|E_p|^2=2I_p/(n_p\varepsilon_0c)$, where $n_p$ and $n_S$ are refractive indices, the growth rate is $gI_p$ and

$$g_{\rm peak}=\frac{\omega_S\chi'^2}{2n_Sn_pc^2\rho\,\Omega\Gamma}.$$

Off the line centre, $1/(\Omega\Gamma)$ is replaced by $\omega\Gamma/[(\Omega^2-\omega^2)^2+\omega^2\Gamma^2]$. The formula assumes steady light, an undepleted pump narrower than $\Gamma$, and photon energies below the direct gap. If the light instead grows in time, that growth must be slow compared with phonon damping. The formula also leaves out the anti-Stokes wave, which the driven phonon couples to the Stokes wave. This is justified when their phase mismatch per length is much larger than the gain; exact phase matching would suppress the exponential growth. In the silicon example below, bulk dispersion gives a mismatch of about 110 cm$^{-1}$ against a gain of 0.17 cm$^{-1}$; waveguide dispersion can change this in small guides. The temperature-dependent factors in $g_{\rm peak}$ are $\Gamma$, $\Omega$ and $\chi'$, apart from small changes in the indices, density and $\omega_S$.

**Damping and noise**

Damping couples the phonon to a bath, which might seem to bring $n$ back. For a fixed pump with coupling rate $\kappa$, the resonant equations are

$$\dot a_S=-i\kappa b^\dagger,\qquad \dot b^\dagger=-\tfrac{\Gamma}{2}b^\dagger+i\kappa a_S+\text{bath noise}.$$

When $\kappa\ll\Gamma$, the phonon follows the light. Setting $\dot b^\dagger\approx0$ gives $b^\dagger\approx2i\kappa a_S/\Gamma$ plus noise, so $a_S$ grows at $2\kappa^2/\Gamma$ and the photon number at $4\kappa^2/\Gamma$. With $\kappa=0.05$, an explicit bath gives growth rates 0.00990 and 0.00499 for $\Gamma=1$ and 2, against the predicted 0.0100 and 0.0050.

The linear equations have the solution $a_S(t)=fa_S(0)+\sum_jv_jb_j^\dagger(0)$, where $j$ runs over the phonon and bath modes. Preserving $[a_S,a_S^\dagger]=1$ requires $|f|^2-\sum_j|v_j|^2=1$. Let $G=|f|^2$. The modes that matter lie within a few linewidths of $\Omega$, so they share the occupation $n$, and $\langle b_jb_j^\dagger\rangle=n+1$. Therefore

$$N_S(t)=G\,N_S(0)+(G-1)(n+1).$$

A warm phonon makes the amplifier noisier at given $G$, but does not multiply $G$.

**Recovering spontaneous scattering**

Per unit length, one mode receives $gI_p(n+1)$ times the photon flux that one photon per mode would carry. For one polarisation, a beam of area $A$ and solid angle $d\Theta$ contains $A(n_S\omega_S/2\pi c)^2d\Theta$ transverse modes, and a bandwidth $d\omega$ admits $d\omega/2\pi$ modes per second. Multiplying by $\hbar\omega_S$ and dividing by the pump power $I_pA$ gives the scattered fraction per length and solid angle:

$$S=\hbar\omega_S\left(\frac{n_S\omega_S}{2\pi c}\right)^2(n+1)\int g\,\frac{d\omega}{2\pi}.$$

For a narrow line $\int g\,d\omega=\pi\Gamma g_{\rm peak}/2$, so the last integral is $\Gamma g_{\rm peak}/4$. Inserting $g_{\rm peak}$,

$$S=\frac{\hbar\omega_S^4n_S\chi'^2(n+1)}{32\pi^2n_pc^4\rho\Omega}.$$

This refers to emission perpendicular to the induced dipole. The width has cancelled: broadening lowers the line but conserves its area. Total spontaneous light thus carries $n+1$ and no $\Gamma$, while peak gain carries $1/\Gamma$ and no $n+1$.

**How occupation returns through the width**

Suppose the optical phonon, now holding $N$ quanta, decays into two phonons with occupations $n_1$ and $n_2$. Counting decay and recombination gives

$$\dot N=-\gamma\left[N(n_1+1)(n_2+1)-(N+1)n_1n_2\right]=-\gamma\left[N(1+n_1+n_2)-n_1n_2\right].$$

Here the thermal factor survives. Both thermal modes are products of the decay, so their occupations add. In Raman gain the pump is on the opposite side of the reaction from the phonon, and the corresponding coefficient is the difference $N_p-n$. If each product has frequency $\Omega/2$ and occupation $n_{1/2}$,

$$\Gamma(T)=\Gamma_0\left[1+2n_{1/2}(T)\right].$$

Net gain therefore lacks a direct factor of Raman-phonon occupation, yet it depends on the occupation of other phonons through their effect on damping.

At low temperature both occupations vanish: spontaneous scattering keeps its "1", and $\Gamma$ tends to $\Gamma_0$. When $k_BT\gg\hbar\Omega$, $n+1\approx k_BT/\hbar\Omega$ and $1+2n_{1/2}\approx4k_BT/\hbar\Omega$. At fixed $\chi'$ and $\Omega$, total spontaneous scattering then grows as $T$ and peak gain falls as $1/T$. For silicon, $\hbar\Omega/k_B\approx750$ K, and the crystal melts before $n+1$ follows this limit closely: near 1000 K it grows only as about $T^{0.67}$.

**A silicon guide at 1550 nm**

Take a guide along [110] with both fields along $[1\bar10]$. They couple to the phonon displaced along [001], with the full Raman tensor component. The inputs are rough typical values: at 300 K the phonon frequency is 15.6 THz, its width $\Gamma/2\pi=105$ GHz, and the Raman polarisability $a=V_c\chi'/4\pi=25$ Å$^2$. The cell volume is $V_c=(0.543\ \mathrm{nm})^3/4=40.0$ Å$^3$, so

$$\chi'=4\pi\times25/40.0=7.85\ \text{Å}^{-1}.$$

Half an atomic mass per cell volume gives $\rho=583$ kg/m$^3$. The Stokes wavelength is 1686 nm, or $\omega_S=1.117\times10^{15}$ s$^{-1}$. With indices 3.48 and 3.47, $\Omega=9.80\times10^{13}$ s$^{-1}$ and $\Gamma=6.60\times10^{11}$ s$^{-1}$,

$$g_{\rm peak}=\frac{(1.117\times10^{15})(7.85\times10^{10})^2}{2(3.48)(3.47)c^2(583)(9.80\times10^{13})(6.60\times10^{11})}$$

$$=8.4\times10^{-11}\ \text{m/W}=8.4\ \text{cm/GW}.$$

For other temperatures the width follows the decay law with equal products. Silicon's phonon decays mainly into an unequal pair, roughly $0.35\Omega$ and $0.65\Omega$; that split changes the width ratio between 300 and 400 K only from 0.788 to 0.785. The frequency is modelled as $\Omega(T)/2\pi=15.6\ \text{THz}-2C[n_{1/2}(T)-n_{1/2}(300)]$, with a rough $C=130$ GHz. For the polarisability, take $\chi\propto1/(E_0^2-E^2)$, with $E$ the mean photon energy. If displacement acts through the gap $E_0$, differentiation gives $\chi'\propto E_0/(E_0^2-E^2)^2$. The model uses $E_0=3.4$ eV at 300 K and a slope of $-0.4$ meV/K, with the other coefficients fixed. The gains below are in cm/GW; "fixed" means that both laser frequencies stay where they were tuned at 300 K.

| $T$ (K) | $n$ | Width (GHz) | Peak $g$ | Fixed $g$ |
|---|---|---|---|---|
| 200 | 0.024 | 79 | 10.3 | 3.3 |
| 300 | 0.090 | 105 | 8.4 | 8.4 |
| 400 | 0.183 | 133 | 7.2 | 3.8 |

From 300 to 400 K the peak changes by

$$0.788\times1.004\times1.079=0.854.$$

The factors come from width, frequency (including $\omega_S$) and polarisability. Broadening wins, but the rise in $\chi'$ offsets part of it. The size of this offset is uncertain. Applied to the refractive index, the same gap model gives a drift of $4.0\times10^{-4}$ K$^{-1}$, about twice the typical $1.8\times10^{-4}$ K$^{-1}$. A gap slope reduced to match that drift gives a polarisability factor of 1.035, and the peak then falls by 18% instead of 15%. Multiplying the gain by the ratio of $n+1$, 1.086, would give 0.928: a fall of 7% instead of 15%. That number does describe something else, the spontaneous emission per mode at line centre, which is proportional to $g_{\rm peak}(n+1)$. Summed over the line, the spontaneous efficiency for Stokes light polarised like the pump rises by 18%, from $7.55\times10^{-8}$ to $8.90\times10^{-8}$ cm$^{-1}$sr$^{-1}$. Along the guide, phonons displaced along [100] and [010] add an equal amount of light polarised along [001], which these values leave out. In this model about half of the rise comes from $n+1$ and most of the rest from $\chi'^2$; with the reduced gap slope the rise is about 13%, two thirds of it from $n+1$.

Frequency hardly changes the peak value, but it moves the peak. At 400 K the line has shifted by 63 GHz, nearly its half-width of 67 GHz. For fixed lasers the near-resonance line shape gives a factor

$$\frac{1}{1+(63.1/66.6)^2}=0.53,$$

which reduces 7.2 to 3.8 cm/GW. At 200 K the peak is higher, yet the fixed-laser gain is lower, because the narrower line has moved away. These values depend strongly on the rough softening constant.

**What a real guide adds**

Reported silicon Raman gains are roughly of order 10 cm/GW with considerable spread, so 8.4 cm/GW is an ordinary size. A pump of 0.3 W in 1.5 µm$^2$ has an intensity of 20 MW/cm$^2$ and gives a Raman gain of 0.168 cm$^{-1}$. The assumption that real guides break most clearly is the absence of other losses. With rough coefficients (two-photon absorption 0.7 cm/GW, free-carrier cross-section $1.5\times10^{-17}$ cm$^2$ at the pump wavelength) and a 1 ns carrier lifetime, cross two-photon absorption takes 0.028 cm$^{-1}$, free carriers 0.019 cm$^{-1}$, and a linear loss of 0.3 dB/cm another 0.069 cm$^{-1}$. About 0.052 cm$^{-1}$ remains at the input, less than a third of the Raman gain. The same kinds of loss weaken the pump: after 2 cm about 83% of it is left, and the local net gain has dropped to about 0.034 cm$^{-1}$. At the input, if these losses are held fixed and the Stokes laser follows the line, heating to 400 K lowers the Raman gain to 0.144 cm$^{-1}$ and the remainder to 0.027 cm$^{-1}$. A 15% fall in $g$ thus nearly halves the guide's net gain per unit length. With the reduced gap slope, the 18% fall in $g$ would lower it by nearly 60%: a small remainder is sensitive to the material model. Longer carrier lifetimes or higher intensities make carrier loss worse. A 1 ns lifetime is short for a guide of this area and usually requires sweeping the carriers out, for example with a reverse-biased junction. With the same coefficients the net gain at this intensity vanishes at a lifetime of about 3.7 ns, and at 5 ns it stays negative from 0.2 to 200 MW/cm$^2$.

Most of the other estimated corrections are smaller. Converting all lost pump power to heat warms the guide by about 1.4 K if the heat flows straight down from a 1.5 µm wide guide through 1 µm of oxide with conductivity 1.4 W/(m K); sideways flow in the oxide lowers this to about 0.9 K. A 1 mW Stokes beam depletes the pump by about 0.1% over 2 cm, and index drift changes $g$ by about 1% over 100 K. A trial four-phonon decay term, 5% of the three-phonon width at zero temperature, would change the width factor from 0.788 to 0.759. That is a modest change in $g$, but with the original gap slope it would make the fall in net gain at the input about 57% instead of 47%. The reverse-spontaneous residue, even when estimated over all radiation directions, is about $10^{-6}$ of the gain. Spontaneous scattering of Stokes photons to the next Stokes line, a loss that carries $n+1$, is about $6\times10^{-6}$ of the gain. For this pump, the cancellation of $n$ is much more accurate than the material parameters. The remaining values are listed in the numerical output.

## Values computed for the example and the checks

```
Seed slope, 12 pump quanta, n=0.09: 11.910
Seed slope, 12 pump quanta, n=2: 10.000
Quartic well (0.1 x^4), up-down, kT=0.4: 0.4079
Quartic well (0.1 x^4), up-down, kT=1.5: 0.3633
Bath model growth, damping 1 and 2: 0.00990, 0.00499
Pump wavelength: 1550 nm
Stokes wavelength at 300 K: 1686.0 nm
Pump power, mode area: 0.30 W, 1.5 um2
Pump intensity: 20.0 MW/cm2
Indices, pump and Stokes: 3.48, 3.47
Raman polarisability: 25 angstrom2
Lattice constant: 0.543 nm
Reduced mass density: 582.7 kg/m3
Raman derivative chi1: 7.849 per angstrom
Softening constant C: 130 GHz
Direct gap, slope: 3.4 eV, -0.4 meV/K
200 K: n=0.0239, n_half=0.1818
  phonon 15.6574 THz, FWHM 79.3 GHz
  chi1 relative to 300 K: 0.9631
  gain peak 10.295, fixed lasers 3.327 cm/GW
  spontaneous efficiency: 6.547e-08 /(cm sr)
300 K: n=0.0899, n_half=0.4028
  phonon 15.6000 THz, FWHM 105.0 GHz
  chi1 relative to 300 K: 1.0000
  gain peak 8.416, fixed lasers 8.416 cm/GW
  spontaneous efficiency: 7.550e-08 /(cm sr)
400 K: n=0.1835, n_half=0.6454
  phonon 15.5369 THz, FWHM 133.2 GHz
  chi1 relative to 300 K: 1.0388
  gain peak 7.189, fixed lasers 3.781 cm/GW
  spontaneous efficiency: 8.896e-08 /(cm sr)
200/300 K peak-gain ratio: 1.2233
400/300 K peak-gain ratio: 0.8543
  width factor: 0.7882
  frequency factor: 1.0044
  polarisability factor: 1.0791
400/300 K ratio of n+1: 1.0859
400/300 K gain if n+1 wrongly kept: 0.9277
400/300 K spontaneous ratio: 1.1783
400/300 K fixed-laser gain ratio: 0.4492
Raman gain in guide, 300 K: 0.1683 /cm
Guided spontaneous power, 300 K: 3.565 nW/cm
Cross two-photon loss: 0.0280 /cm
Free-carrier loss (1 ns lifetime): 0.0194 /cm
Linear loss (0.3 dB/cm): 0.0691 /cm
Heating estimate, all pump loss as heat: 1.42 K
Pump depletion, 1 mW Stokes, 2 cm: 1.22e-03
Index-squared drift over 100 K: 1.03 %
Width factor with trial 5% four-phonon term: 0.7591
Reverse-spontaneous residue/gain, estimate: 1.20e-06
```
